Dear Clara,

Replace one iron atom by manganese in the iron electrode of a magnetic memory cell, and the spin waves scatter from the altered exchange bonds. The problem below treats this impurity in an effective local-moment model and asks which impurity modes leave the spin-wave band.

\paragraph{Problem.}
The host is an assumed infinite simple cubic lattice of spins $S$ with ferromagnetic nearest-neighbour exchange $J>0$. At the origin sits a spin $S'$, coupled to its six neighbours by $J'>0$. Each bond is counted once:
\begin{equation}
H=-\sum_{\langle ij\rangle}J_{ij}\,\mathbf S_i\cdot\mathbf S_j .
\end{equation}
There is no field and no anisotropy, and the temperature of the spin-wave problem is zero. The data are:
\begin{itemize}
\item host spin $S=1$, assumed;
\item impurity spin $S'=2.5$, assumed;
\item exchange ratio $J'/J=2.5$, assumed;
\item Curie temperature of iron $T_C=1043$ K, a compiled value (Br\"annvall, 2024), which sets $J$ through the mean-field relation.
\end{itemize}
(a) Derive the conditions for impurity modes of s, p and d symmetry. (b) Find the values of $J'/J$ at which the p and d modes leave the top of the band. (c) Find the mode energies for the given data, and the width of any d resonance.

\paragraph{Solution: the energy scale.}
In mean-field theory each host spin feels the exchange field $h=6J\langle S^z\rangle$, in energy units. For small $h$ its response is $\langle S^z\rangle=S(S+1)h/(3k_BT)$. Both hold together at
\begin{equation}
k_BT_C=2JS(S+1),\qquad J=\frac{k_BT_C}{2S(S+1)}=22.5\ \mathrm{meV}.
\end{equation}
Hence $JS=22.5$ meV in this model.

\paragraph{One spin deviation.}
Let $|i\rangle$ be the normalised state with one deviation at site $i$ on the fully aligned background. Measured from the aligned state, its diagonal energy is $\sum_jJ_{ij}S_j$, and the matrix element between neighbours is $-J_{ij}\sqrt{S_iS_j}$. Without the impurity, and with the lattice constant as unit of length, the energies are
\begin{equation}
E_{\mathbf k}=JS\,(6-2\cos k_x-2\cos k_y-2\cos k_z),
\end{equation}
a band from 0 to $12JS=270$ meV.

The impurity adds a perturbation $W$ on seven sites. With $\delta$ for any of the six neighbours,
\begin{equation}
W_{00}=6(J'-J)S,\qquad W_{0\delta}=JS-J'\sqrt{SS'},\qquad W_{\delta\delta}=V=J'S'-JS .
\end{equation}
The last element arises because a neighbour loses one host bond and gains the impurity bond. With the host Green function $G=(E-H_0)^{-1}$, a state outside the band obeys $\psi=GW\psi$, so that $\det(1-GW)=0$ on the seven sites.

\paragraph{Factorisation.}
By cubic symmetry the seven sites split into three sets.
\begin{itemize}
\item Three p vectors such as $(|{+x}\rangle-|{-x}\rangle)/\sqrt2$.
\item Two d vectors. One is $(|{+x}\rangle+|{-x}\rangle-|{+y}\rangle-|{-y}\rangle)/2$; the other has the symmetry $3z^2-r^2$.
\item Two s vectors: the impurity site and the symmetric sum over the neighbours.
\end{itemize}
On p and d vectors $W$ acts as the number $V$. Opposite neighbours are separated by $(2,0,0)$ and all other pairs of neighbours by a vector of type $(1,1,0)$. Therefore
\begin{align}
\text{p:}\quad 1&=V\,[G_{000}-G_{200}],\\
\text{d:}\quad 1&=V\,[G_{000}+G_{200}-2G_{110}],
\end{align}
and these factors enter the determinant with powers three and two.

\paragraph{Reduction to single integrals.}
Write $E=JS(6+2t)$, so that the band top is $t=3$. Shifting every $k_i$ by $\pi$ gives $G_{lmn}=(-1)^{l+m+n}u_{lmn}/(2JS)$ with
\begin{equation}
u_{lmn}=\left\langle\frac{\cos lk_x\cos mk_y\cos nk_z}{t-\cos k_x-\cos k_y-\cos k_z}\right\rangle ,
\end{equation}
where the brackets denote the average over the zone. Multiplying the integrand by its denominator, first for $u_{000}$ and then for $u_{100}$, gives
\begin{equation}
t\,u_{000}-3u_{100}=1,\qquad u_{000}+u_{200}+4u_{110}=2t\,u_{100}.
\end{equation}
The average over two of the wave-vector components is the square-lattice function
\begin{equation}
g(y)=\frac{2}{\pi y}K\!\left(\frac{4}{y^2}\right)\quad(y>2),
\end{equation}
\begin{equation}
g(y)=\frac1\pi\left[K\!\left(\frac{y^2}{4}\right)-iK\!\left(1-\frac{y^2}{4}\right)\right]\quad(0<y<2),
\end{equation}
where $K(m)=\int_0^{\pi/2}d\theta\,(1-m\sin^2\theta)^{-1/2}$ and the energy carries a small positive imaginary part. With $P=u_{000}-u_{200}$ and $D=u_{000}+u_{200}-2u_{110}$ it follows that
\begin{align}
P(t)&=\frac2\pi\int_0^\pi\sin^2k\;g(t-\cos k)\,dk,\\
D(t)&=\frac t3+\frac1\pi\int_0^\pi\left(3\cos^2k-\frac{t^2}{3}\right)g(t-\cos k)\,dk .
\end{align}
The two conditions become $P=2/v$ and $D=2/v$, with $v=V/(JS)$.

\paragraph{The s condition.}
Set $\rho=J'/J$ and $\sigma=S'/S$. In the s space
\begin{equation}
G_s=\frac1{2JS}\begin{pmatrix}u_{000}&-\sqrt6\,u_{100}\\-\sqrt6\,u_{100}&2t\,u_{100}\end{pmatrix},
\end{equation}
\begin{equation}
W_s=JS\begin{pmatrix}6(\rho-1)&\sqrt6(1-\rho\sqrt\sigma)\\\sqrt6(1-\rho\sqrt\sigma)&\rho\sigma-1\end{pmatrix}.
\end{equation}
The determinants are $\det G_s=2u_{100}/(2JS)^2$ and $\det W_s=-6(JS)^2\rho(1-\sqrt\sigma)^2$. Inserting them in $\det(1-G_sW_s)=1-\mathrm{tr}(G_sW_s)+\det G_s\det W_s$, the terms in $\sqrt\sigma$ cancel, and the condition is
\begin{equation}
0=1-3(\rho-1)u_{000}+\left[6-3\rho(1+\sigma)-t(\rho\sigma-1)\right]u_{100}.
\end{equation}

\paragraph{Thresholds.}
For $t>3$ both $P$ and $D$ are averages of a non-negative weight divided by $t-\sum_i\cos k_i$. They fall steadily to zero as $t$ grows. A p or d mode above the band therefore exists if $v>0$ and $2/v$ lies below the value of $P$ or $D$ at $t=3$, and there is then one such energy. At $t=3$ the integral for $D$ simplifies to
\begin{equation}
D(3)=1-\tfrac32P(3),\qquad P(3)=0.4197,\qquad D(3)=0.3705.
\end{equation}
Thus $V$ must exceed $4.77\,JS$ for p and $5.40\,JS$ for d. Since $J'/J=(1+v)S/S'$, the threshold ratios for the assumed spins are
\begin{equation}
(J'/J)_{\rm p}=2.31,\qquad (J'/J)_{\rm d}=2.56.
\end{equation}
The assumed ratio $2.5$ lies between them: the p modes are local, and the d modes are not.

\paragraph{Local modes.}
The data give $v=5.25$ and $V=118$ meV. Solving $P(t)=2/v$ yields $t_{\rm p}=3.160$, hence
\begin{equation}
E_{\rm p}=JS(6+2t_{\rm p})=276.8\ \mathrm{meV},
\end{equation}
which is $7.18$ meV above the band. The s condition has a root at $t_{\rm s}=8.605$, so that $E_{\rm s}=521.5$ meV.

The p state is proportional to $G|{\rm p}\rangle$. Its weight on the p vector is $P^2/(-dP/dt)$, because $\langle{\rm p}|G^2|{\rm p}\rangle=-d\langle{\rm p}|G|{\rm p}\rangle/dE$. Integration by parts in $k_x$ gives $dP/dt=-2u_{100}$, so
\begin{equation}
w_{\rm p}=\frac{P^2}{2u_{100}}=0.73\qquad\text{at } t=t_{\rm p}.
\end{equation}
This fraction of the mode sits on one pair of opposite neighbours. The amplitude on the manganese site is zero by symmetry.

\paragraph{The d resonance.}
Inside the band $D$ is complex. The d-channel scattering amplitude is
\begin{equation}
T=\frac{V}{1-V D/(2JS)} .
\end{equation}
The real part of its denominator vanishes where $\mathrm{Re}\,D=2/v$. This happens at $t_{\rm d}=2.938$, or
\begin{equation}
E_{\rm d}=266.8\ \mathrm{meV},
\end{equation}
which is $2.80$ meV below the band top. Expand $\mathrm{Re}\,D$ to first order about this point and hold $\mathrm{Im}\,D$ fixed. Then $|T|^2$ is a Lorentzian with half width at half maximum
\begin{equation}
\gamma=2JS\,\frac{\mathrm{Im}\,D}{d\,\mathrm{Re}\,D/dt}=0.015\ \mathrm{meV}.
\end{equation}
Both numerator and denominator are negative, so $\gamma>0$. The full width, $0.030$ meV, is smaller than the distance to the band top.

\paragraph{Answer.}
For the stated model, with its band top at $269.6$ meV:
\begin{center}
\begin{tabular}{llll}
symmetry & number of modes & energy (meV) & character\\
\hline
s & 1 & 521.5 & local, above the band\\
p & 3 & 276.8 & local, above the band\\
d & 2 & 266.8 & resonance in the band
\end{tabular}
\end{center}
Raising $J'/J$ beyond $2.56$ at fixed spins would turn the d resonance into a local doublet, and lowering it below $2.31$ would return the p triplet to the band.

Yours,\\
Martin